# Why Doubles CI Loses Correlation Energy in Many Noninteracting H2 Molecules: verification in Python

```python
"""Doubles CI for M noninteracting H2 molecules in a minimal basis.
Result under test (correlation energies relative to Hartree-Fock):
  full CI:    E = M*e,  e = Delta - sqrt(Delta^2 + K^2)
  doubles CI: E = Delta - sqrt(Delta^2 + M*K^2)
K       = coupling of the reference g^2 to the doubly excited state u^2
2*Delta = energy of u^2 above g^2 in one molecule
The doubles CI energy is linear in M for M << Delta^2/K^2 and grows
as sqrt(M) for M >> Delta^2/K^2.  Energies are in eV.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, ao2mo, ci, cc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_PM = const.physical_constants["Bohr radius"][0] * 1e12
EV_TO_KJMOL = const.e * const.N_A / 1000
BOND_PM = 74.0
SPACING_PM = 10000.0


def hartree_fock(n_mol):
    """RHF for n_mol parallel H2 molecules in a row, far apart."""
    atoms = []
    for m in range(n_mol):
        x = m * SPACING_PM / BOHR_PM
        atoms.append(("H", (x, 0.0, 0.0)))
        atoms.append(("H", (x, 0.0, BOND_PM / BOHR_PM)))
    mol = gto.M(atom=atoms, unit="Bohr", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


# Integrals of one molecule in its orbitals g (0) and u (1)
mono = hartree_fock(1)
orb = mono.mo_coeff
h1 = orb.T @ mono.get_hcore() @ orb * HARTREE_EV
g2 = ao2mo.restore(1, ao2mo.kernel(mono.mol, orb), 2) * HARTREE_EV
K = g2[0, 1, 0, 1]
Delta = 0.5 * (2*h1[1, 1] + g2[1, 1, 1, 1] - 2*h1[0, 0] - g2[0, 0, 0, 0])
e_one = Delta - np.hypot(Delta, K)
assert K > 0 and Delta > 0


def e_dci(n_mol):
    return Delta - np.sqrt(Delta**2 + n_mol * K**2)


# Determinants as bit strings; spin orbital = 4*molecule + 2*orbital + spin
def act(det, annihilate, create):
    """Apply annihilators, then creators, each list in order of action."""
    sign = 1
    for q in annihilate:
        if not (det >> q) & 1:
            return 0, 0
        sign *= (-1) ** bin(det & ((1 << q) - 1)).count("1")
        det ^= 1 << q
    for q in create:
        if (det >> q) & 1:
            return 0, 0
        sign *= (-1) ** bin(det & ((1 << q) - 1)).count("1")
        det ^= 1 << q
    return sign, det


def hamiltonian(dets, n_mol):
    """Second-quantized sum of molecular Hamiltonians, no interaction."""
    terms = []
    for m in range(n_mol):
        for p, q, s in np.ndindex(2, 2, 2):
            terms.append((h1[p, q], [4*m + 2*q + s], [4*m + 2*p + s]))
        for p, q, r, t, s1, s2 in np.ndindex(2, 2, 2, 2, 2, 2):
            terms.append((0.5 * g2[p, q, r, t],
                          [4*m + 2*q + s1, 4*m + 2*t + s2],
                          [4*m + 2*r + s2, 4*m + 2*p + s1]))
    index = {d: i for i, d in enumerate(dets)}
    H = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        for value, ann, cre in terms:
            sign, new = act(det, ann, cre)
            if sign and new in index:
                H[index[new], col] += sign * value
    assert np.allclose(H, H.T, atol=1e-8)
    return H


def reference(n_mol):
    return sum(0b0011 << (4*m) for m in range(n_mol))


def all_doubles(n_mol):
    ref = reference(n_mol)
    occ = [q for q in range(4*n_mol) if (ref >> q) & 1]
    vir = [q for q in range(4*n_mol) if not (ref >> q) & 1]
    dets = [ref]
    for i, j in combinations(occ, 2):
        for a, b in combinations(vir, 2):
            dets.append(ref ^ (1 << i) ^ (1 << j) ^ (1 << a) ^ (1 << b))
    return dets


# Every double excitation, also those spread over several molecules
det_dci = {}
det_count = {}
for M in (1, 2, 3):
    dets = all_doubles(M)
    H = hamiltonian(dets, M)
    det_dci[M] = np.linalg.eigvalsh(H)[0] - H[0, 0]
    det_count[M] = len(dets)
    assert abs(det_dci[M] - e_dci(M)) < 1e-7

# Full CI: additive energy, and quadruple amplitude = product of doubles
for M in (1, 2):
    ref = reference(M)
    dets = [sum(1 << q for q in c) for c in combinations(range(4*M), 2*M)]
    H = hamiltonian(dets, M)
    vals, vecs = np.linalg.eigh(H)
    r = dets.index(ref)
    e_full = vals[0] - H[r, r]
    assert abs(e_full - M * e_one) < 1e-7
    amp = vecs[:, 0] / vecs[r, 0]
c_a = amp[dets.index(0b00111100)]
c_b = amp[dets.index(0b11000011)]
c_ab = amp[dets.index(0b11001100)]
assert abs(c_a - c_b) < 1e-7 and abs(c_ab - c_a * c_b) < 1e-7
assert abs(c_a - e_one / K) < 1e-7


# Explicit matrix of the reference and M local double excitations
def local_matrix(n_mol):
    H = np.diag([0.0] + [2 * Delta] * n_mol)
    H[0, 1:] = H[1:, 0] = K
    vals, vecs = np.linalg.eigh(H)
    return vals[0], vecs[0, 0]**2, vecs[1, 0] / vecs[0, 0]


def exponent(n_mol):
    return 0.5 + Delta / (2 * np.sqrt(Delta**2 + n_mol * K**2))


for M in (20, 400):
    low, mid, high = (local_matrix(M + d) for d in (-1, 0, 1))
    slope = np.log(high[0] / low[0]) / np.log((M + 1) / (M - 1))
    assert abs(mid[0] - e_dci(M)) < 1e-8
    assert abs(slope - exponent(M)) < 1e-3   # finite-difference error
    assert abs(mid[1] - exponent(M)) < 1e-9
    assert abs(mid[2] + K / (2 * Delta - mid[0])) < 1e-9

# Limits of small and large M*K^2/Delta^2, the first with a weak coupling
weak = 1e-3 * Delta
weak_matrix = np.diag([0.0] + [2 * Delta] * 10)
weak_matrix[0, 1:] = weak_matrix[1:, 0] = weak
weak_energy = np.linalg.eigvalsh(weak_matrix)[0]
assert abs(weak_energy / (-10 * weak**2 / (2 * Delta)) - 1) < 1e-4
assert abs(e_dci(1e8) / (Delta - K * 1e4) - 1) < 1e-4


# At most n molecules excited: symmetric states against full enumeration
def e_truncated(n_mol, n_max):
    k = np.arange(n_max + 1)
    off = K * np.sqrt((k[:-1] + 1.0) * (n_mol - k[:-1]))
    return eigh_tridiagonal(2 * Delta * k, off, eigvals_only=True)[0]


for n_max in (1, 2, 3, 8):
    states = [s for s in range(2**8) if bin(s).count("1") <= n_max]
    place = {s: i for i, s in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for s, i in place.items():
        H[i, i] = 2 * Delta * bin(s).count("1")
        for m in range(8):
            if s ^ (1 << m) in place:
                H[i, place[s ^ (1 << m)]] = K
    lowest = np.linalg.eigvalsh(H)[0]
    assert abs(lowest - e_truncated(8, n_max)) < 1e-8
    if n_max == 8:
        assert abs(lowest - 8 * e_one) < 1e-8
for n_max in (1, 2, 3, 5):
    for M in (10, 1000, 10**6, 10**10):
        assert -e_truncated(M, n_max) <= 2 * K * np.sqrt(n_max * M)
    ratio = e_truncated(4 * 10**10, n_max) / e_truncated(10**10, n_max)
    assert abs(ratio - 2) < 1e-3   # quadrupling M doubles the energy

# Real supermolecules with all Coulomb terms, 10 nm between neighbours
super_ci, super_cc = {}, {}
for M in (2, 4, 6):
    mf = hartree_fock(M)
    cisd = ci.CISD(mf)
    cisd.conv_tol = 1e-11
    cisd.max_cycle = 200
    cisd.kernel()
    ccsd = cc.CCSD(mf)
    ccsd.conv_tol = 1e-10
    ccsd.conv_tol_normt = 1e-7
    ccsd.max_cycle = 200
    ccsd.kernel()
    assert cisd.converged and ccsd.converged
    super_ci[M] = cisd.e_corr * HARTREE_EV
    super_cc[M] = ccsd.e_corr * HARTREE_EV
    assert abs(super_ci[M] - e_dci(M)) < 1e-4   # solver convergence
    assert abs(super_cc[M] - M * e_one) < 1e-4

weight_one = 0.5 * (1 + Delta / np.hypot(Delta, K))
assert abs(1 / (1 + c_a**2) - weight_one) < 1e-7

print(f"bond length = {BOND_PM:.0f} pm, basis STO-3G")
print(f"K = {K:.4f} eV")
print(f"Delta = {Delta:.4f} eV, 2 Delta = {2*Delta:.4f} eV")
print(f"crossover M = Delta^2/K^2 = {Delta**2/K**2:.2f}")
print(f"e (one molecule) = {e_one:.5f} eV = {e_one*EV_TO_KJMOL:.2f} kJ/mol")
print(f"exact amplitude c = {c_a:.5f}, c^2 = {c_a**2:.5f}")
print(f"quadruple amplitude from full CI, M=2: {c_ab:.5f}")
print(f"exact reference weight, one molecule = {weight_one:.5f}")
print("M, exact E (eV), doubles CI E (eV), recovered (%), exponent")
for M in (1, 2, 5, 10, 20, 50, 100, 1000, 10000, 1000000):
    print(f"{M:8d} {M*e_one:14.4f} {e_dci(M):12.4f} "
          f"{100*e_dci(M)/(M*e_one):8.2f} {exponent(M):7.4f}")
error2 = e_dci(2) - 2 * e_one
error100 = e_dci(100) - 100 * e_one
print(f"doubles CI error, M=2: {error2:.5f} eV "
      f"= {error2*EV_TO_KJMOL:.3f} kJ/mol")
print(f"doubles CI error, M=100: {error100:.3f} eV "
      f"= {error100*EV_TO_KJMOL:.1f} kJ/mol")
for M in (1, 100, 10000):
    print(f"M={M}: doubles CI amplitude of one D = "
          f"{-K/(2*Delta-e_dci(M)):.6f}")
    print(f"M={M}: mean number excited, exact {M*(1-weight_one):.4f}, "
          f"doubles CI {1-exponent(M):.4f}")
print(f"exact reference weight, M=100: {weight_one**100:.4f}")
print(f"-K sqrt(M) + Delta at M=10000: {Delta-100*K:.4f} eV")
for M in (1, 2, 3):
    print(f"all doubles, M={M}: {det_count[M]} determinants, "
          f"E = {det_dci[M]:.5f} eV")
for M in (2, 4, 6):
    print(f"supermolecule M={M}: CISD {super_ci[M]:.4f} eV, "
          f"CCSD {super_cc[M]:.4f} eV")
for n_max in (1, 2, 3):
    print(f"at most {n_max} excited: recovered "
          f"{100*e_truncated(100, n_max)/(100*e_one):.2f} % at M=100, "
          f"{100*e_truncated(10000, n_max)/(10000*e_one):.2f} % at M=10000")
print("all good")
```

Output:

```
bond length = 74 pm, basis STO-3G
K = 4.9310 eV
Delta = 21.4885 eV, 2 Delta = 42.9770 eV
crossover M = Delta^2/K^2 = 18.99
e (one molecule) = -0.55850 eV = -53.89 kJ/mol
exact amplitude c = -0.11326, c^2 = 0.01283
quadruple amplitude from full CI, M=2: 0.01283
exact reference weight, one molecule = 0.98733
M, exact E (eV), doubles CI E (eV), recovered (%), exponent
       1        -0.5585      -0.5585   100.00  0.9873
       2        -1.1170      -1.1032    98.76  0.9756
       5        -2.7925      -2.6637    95.39  0.9449
      10        -5.5850      -5.0615    90.63  0.9047
      20       -11.1700      -9.3019    83.28  0.8489
      50       -27.9250     -19.4686    69.72  0.7623
     100       -55.8501     -32.3001    57.83  0.6997
    1000      -558.5008    -135.9167    24.34  0.5683
   10000     -5585.0083    -472.0783     8.45  0.5218
 1000000   -558500.8348   -4909.5462     0.88  0.5022
doubles CI error, M=2: 0.01380 eV = 1.332 kJ/mol
doubles CI error, M=100: 23.550 eV = 2272.2 kJ/mol
M=1: doubles CI amplitude of one D = -0.113263
M=1: mean number excited, exact 0.0127, doubles CI 0.0127
M=100: doubles CI amplitude of one D = -0.065504
M=100: mean number excited, exact 1.2666, doubles CI 0.3003
M=10000: doubles CI amplitude of one D = -0.009574
M=10000: mean number excited, exact 126.6613, doubles CI 0.4782
exact reference weight, M=100: 0.2795
-K sqrt(M) + Delta at M=10000: -471.6103 eV
all doubles, M=1: 2 determinants, E = -0.55850 eV
all doubles, M=2: 37 determinants, E = -1.10320 eV
all doubles, M=3: 226 determinants, E = -1.63507 eV
supermolecule M=2: CISD -1.1032 eV, CCSD -1.1170 eV
supermolecule M=4: CISD -2.1550 eV, CCSD -2.2340 eV
supermolecule M=6: CISD -3.1619 eV, CCSD -3.3510 eV
at most 1 excited: recovered 57.83 % at M=100, 8.45 % at M=10000
at most 2 excited: recovered 82.63 % at M=100, 14.41 % at M=10000
at most 3 excited: recovered 93.60 % at M=100, 19.17 % at M=10000
all good
```
